# Why a Melt Heated from Above Need Not Be Motionless: verification in Python

```python
"""Result under test: a melt heated from above cannot stay at rest if its density
varies with radius. In a tall closed column the steady vertical velocity is
  w = W u(x),  u = -4/S + Re[C I0(lam x)],  lam = S**(1/4) exp(i pi/4),
with u(1) = 0 and zero net flow. Symbols: x = r/R, W = g beta dT R^2/nu,
S = g beta G R^4/(nu kappa), G = axial temperature gradient (positive upward),
dT = wall-minus-axis temperature difference that conduction alone would give,
beta = expansion coefficient, nu = viscosity, kappa = thermal diffusivity.
Theta = radial part of temperature / dT. Pr = nu/kappa.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import expm, null_space
from scipy.optimize import newton_krylov
from scipy.special import iv
from scipy.constants import g


def column_solution(S, x):
    """Return u(x) and its radial Laplacian from the Bessel-function formula."""
    lam = S**0.25 * np.exp(0.25j * np.pi)
    edge, mean = iv(0, lam), iv(1, lam) / lam
    a, b = np.linalg.solve([[edge.real, -edge.imag], [mean.real, -mean.imag]],
                           [4 / S, 2 / S])
    wave = (a + 1j * b) * iv(0, lam * np.asarray(x, dtype=complex))
    return -4 / S + wave.real, (lam**2 * wave).real


def radial_operators(n):
    """Finite-volume gradient, divergence and no-slip Laplacian on 0 < x < 1."""
    h = 1 / n
    centre = (np.arange(n) + 0.5) * h
    face = np.arange(1, n) * h
    grad = sp.diags([-1.0, 1.0], [0, 1], shape=(n - 1, n)) / h
    div = sp.diags(1 / centre) @ (-grad.T) @ sp.diags(face)
    wall = np.zeros(n)
    wall[-1] = 2 / (centre[-1] * h**2)
    return centre, face, grad, div, div @ grad - sp.diags(wall)


# ---- Can any pressure balance the buoyancy force? Least squares on a grid ----
centre, face, grad, div, _ = radial_operators(8)
n_z = 10
grad_z = sp.diags([-1.0, 1.0], [0, 1], shape=(n_z - 1, n_z)) * n_z
pressure_gradient = sp.vstack([sp.kron(grad, sp.eye(n_z)),
                               sp.kron(sp.eye(8), grad_z)]).toarray()
height = np.arange(1, n_z) / n_z


def unbalanced_force(buoyancy):
    force = np.concatenate([np.zeros(7 * n_z), buoyancy.ravel()])
    p = np.linalg.lstsq(pressure_gradient, force, rcond=None)[0]
    return np.linalg.norm(pressure_gradient @ p - force) / np.linalg.norm(
        0.01 * np.ones_like(buoyancy) * centre[:, None]**2)


stable_part = np.ones((8, 1)) * (height + 0.3 * height**2)
radial_part = 0.01 * centre[:, None]**2 * np.ones((1, n_z - 1))
res_layered = unbalanced_force(stable_part)
res_weak = unbalanced_force(stable_part + radial_part)
res_strong = unbalanced_force(20 * stable_part + radial_part)
assert res_layered < 1e-9
assert res_weak > 0.01
assert abs(res_strong - res_weak) < 1e-8

# ---- Example: germanium melt, rough typical values, SI units ----
R, L = 0.010, 0.040
G, dT = 1000.0, 0.10
beta, nu, kappa = 1.0e-4, 1.3e-7, 2.0e-5
density, D = 5500.0, 1.0e-8
V = 0.010 / 3600
Pr = nu / kappa
S = g * beta * G * R**4 / (nu * kappa)
W = g * beta * dT * R**2 / nu

# ---- Limits of the formula ----
x = np.linspace(0, 1, 2001)
weak_limit = -(1 - x**2) * (1 - 3 * x**2) / 48
assert np.max(abs(column_solution(0.01, x)[0] - weak_limit)) < 1e-5
assert abs(column_solution(1e7, 0.0)[0] * 1e7 / (-4) - 1) < 1e-3

# ---- Time evolution from rest in a column, discretized in radius ----
n = 100
xc, _, grad, div, noslip = radial_operators(n)
basis = null_space(xc[None, :])
remove_mean = np.eye(n) - np.outer(np.ones(n), xc / xc.sum())


def evolution_matrix(S_value):
    project = basis.T @ remove_mean
    return np.block([
        [Pr * project @ (noslip @ basis), Pr * project @ basis],
        [-S_value * np.eye(n - 1), basis.T @ ((div @ grad) @ basis)]])


drive = np.concatenate([Pr * basis.T @ remove_mean @ xc**2, np.zeros(n - 1)])


def evolve_from_rest(S_value, time):
    size = 2 * (n - 1)
    extended = np.zeros((size + 1, size + 1))
    extended[:size, :size] = evolution_matrix(S_value)
    extended[:size, size] = drive
    state = expm(extended * time)[:size, size]
    return basis @ state[:n - 1], xc**2 + basis @ state[n - 1:]


early = 1e-3
start_ratio = []
for S_value in (S, 10 * S):
    u_early, _ = evolve_from_rest(S_value, early)
    start_ratio.append(u_early[0] / (-Pr * early / 2))
assert max(abs(np.array(start_ratio) - 1)) < 0.02

u_late, theta_late = evolve_from_rest(S, 40.0)
u_formula, lap_formula = column_solution(S, xc)
column_error = np.max(abs(u_late - u_formula)) / np.max(abs(u_formula))
assert column_error < 0.01
theta_span = theta_late[-1] - theta_late[0]
assert abs(theta_span / (lap_formula[0] - lap_formula[-1]) - 1) < 0.01

growth_above = np.linalg.eigvals(evolution_matrix(S)).real.max()
growth_below = np.linalg.eigvals(evolution_matrix(-S)).real.max()
assert growth_above < 0 < growth_below


# ---- Closed cylinder with inertia, end walls and varying axial gradient ----
def closed_cylinder(gradient_ratio, aspect, nr=24, nz=72):
    """Velocities in kappa/R; gradient_ratio = G R/dT; ends are isothermal."""
    rc, rf, gr, dr, lap_w = radial_operators(nr)
    k = aspect / nz
    gz = sp.diags([-1.0, 1.0], [0, 1], shape=(nz - 1, nz)) / k
    dz = -gz.T
    ends = np.zeros(nz)
    ends[[0, -1]] = 2 / k**2
    lap_z = dz @ gz - sp.diags(ends)
    mr = sp.diags([0.5, 0.5], [0, 1], shape=(nr - 1, nr))
    mz = sp.diags([0.5, 0.5], [0, 1], shape=(nz - 1, nz))
    Ir, Iz, Jr, Jz = (sp.eye(m) for m in (nr, nz, nr - 1, nz - 1))
    zc = (np.arange(nz) + 0.5) * k - aspect / 2
    Gr, Gz = sp.kron(gr, Iz).tocsr(), sp.kron(Ir, gz).tocsr()
    Dr, Dz = sp.kron(dr, Iz).tocsr(), sp.kron(Ir, dz).tocsr()
    Mr, Mz = sp.kron(mr, Iz).tocsr(), sp.kron(Ir, mz).tocsr()
    lap_u = sp.kron(gr @ dr, Iz) + sp.kron(Jr, lap_z)
    lap_w2 = sp.kron(lap_w, Jz) + sp.kron(Ir, gz @ dz)
    lap_q = sp.kron(dr @ gr, Iz) + sp.kron(Ir, lap_z)
    carry = sp.kron(Ir, sp.diags(gradient_ratio - 4 * zc) @ mz.T)
    cells = nr * nz
    pin = sp.csr_matrix(([1.0], ([0], [0])), shape=(cells, cells))
    matrix = sp.bmat([[lap_u, None, -Gr, None],
                      [None, lap_w2, -Gz, S / gradient_ratio * Mz],
                      [Dr, Dz, pin, None],
                      [None, -carry, None, lap_q]]).tocsc()
    lu = splu(matrix)
    nu_, nw_ = (nr - 1) * nz, nr * (nz - 1)
    heat = np.full((nr, nz), 4.0)
    heat[-1] -= 2 * nr / rc[-1]
    source = np.concatenate([np.zeros(nu_ + nw_ + cells), heat.ravel()])
    u_corner = sp.kron(Jr, mz).tocsr()
    w_corner = sp.kron(mr, Jz).tocsr()
    div_corner_z = sp.kron(Jr, dz).tocsr()
    div_corner_r = sp.kron(dr, Jz).tocsr()
    radial_flux = sp.kron(sp.diags(1 / rf) @ gr @ sp.diags(rc), Iz).tocsr()

    def advection(s):
        u, w, q = s[:nu_], s[nu_:nu_ + nw_], s[-cells:]
        corner = (u_corner @ u) * (w_corner @ w)
        adv_u = radial_flux @ (Mr.T @ u)**2 + div_corner_z @ corner
        adv_w = div_corner_r @ corner + Gz @ (Mz.T @ w)**2
        adv_q = Dr @ (u * (Mr @ q)) + Dz @ (w * (Mz @ q))
        return np.concatenate([adv_u / Pr, adv_w / Pr, np.zeros(cells), adv_q])

    s = newton_krylov(lambda y: y - lu.solve(source + advection(y)),
                      lu.solve(source), f_tol=1e-7)
    u = s[:nu_].reshape(nr - 1, nz)
    w = s[nu_:nu_ + nw_].reshape(nr, nz - 1)
    return rc, zc + aspect / 2, np.arange(1, nz) * k, u, w


ratio = G * R / dT
rc, z_u, z_w, u_box, w_box = closed_cylinder(ratio, L / R)
mid = w_box.shape[1] // 2
w_column = column_solution(S, rc)[0] * S / ratio
box_error = np.max(abs(w_box[:, mid] - w_column)) / np.max(abs(w_column))
assert box_error < 0.06
w_small = closed_cylinder(10 * ratio, L / R)[4]
speed_ratio = w_box[0, mid] / w_small[0, mid]
assert abs(speed_ratio / 10 - 1) < 0.05

# ---- Numbers for the example ----
um = 1e6
u_profile, lap_profile = column_solution(S, x)
w_axis = W * u_profile[0]
w_wall = W * u_profile.max()
x_wall = x[u_profile.argmax()]
core_law = -4 * kappa * dT / (G * R**2)
remaining = dT * (lap_profile[0] - lap_profile[-1])
layer = D / V
w_layer = np.interp(layer / R, z_w, w_box[0]) * kappa / R
u_near = u_box[:, np.argmin(abs(z_u - 0.1))]
u_peak = u_near[np.argmax(abs(u_near))] * kappa / R
dopant_fraction, segregation, solutal_coefficient = 1e-6, 0.09, 0.2
solutal = solutal_coefficient * dopant_fraction * (1 / segregation - 1)
surface_slope = 1e-4

print(f"Radius {R*1e3:.0f} mm, melt height {L*1e3:.0f} mm")
print(f"Axial gradient G {G/100:.0f} K/cm, conductive radial dT {dT:.2f} K")
print(f"Axial curvature giving this dT: {-4*dT/R**2/1e4:.2f} K/cm2")
print(f"Expansion coefficient {beta:.1e} 1/K")
print(f"Viscosity {nu:.2e} m2/s, thermal diffusivity {kappa:.2e} m2/s")
print(f"Density {density:.0f} kg/m3, dopant diffusivity {D:.1e} m2/s")
print(f"Growth rate {V*3.6e6:.0f} mm/h = {V*um:.2f} um/s")
print(f"Prandtl number {Pr:.4f}, stratification number S {S:.0f}")
print(f"Velocity unit W {W*1e3:.2f} mm/s")
print(f"Unbalanced force, layered density (relative) {res_layered:.1e}")
print(f"Same with radial part {res_weak:.4f}; 20x stratified {res_strong:.4f}")
print(f"Initial axis acceleration {-g*beta*dT/2*um:.1f} um/s2")
print(f"Evolution/formula at start, S and 10S: {start_ratio[0]:.4f}, "
      f"{start_ratio[1]:.4f}")
print(f"Steady axis velocity {w_axis*um:.1f} um/s (minus = down)")
print(f"Strong-stratification core law {core_law*um:.1f} um/s")
print(f"Peak upward velocity {w_wall*um:.1f} um/s at r/R = {x_wall:.3f}")
print(f"Radial temperature difference left by flow {remaining*1e3:.1f} mK")
print(f"Column evolution vs formula, largest error {column_error*100:.2f} %")
print(f"Slowest decay time, heated above {-R**2/kappa/growth_above:.1f} s")
print(f"Growth time of axisymmetric disturbance, heated below "
      f"{R**2/kappa/growth_below:.2f} s")
print(f"Axis velocity at G = 0: {-W/48*um:.0f} um/s")
for G_value in (100.0, 1000.0, 3000.0, 10000.0):
    speed = W * column_solution(S * G_value / G, 0.0)[0]
    print(f"Axis velocity at G = {G_value/100:.0f} K/cm: {speed*um:.1f} um/s")
print(f"Closed cylinder, mid-height axis {w_box[0,mid]*kappa/R*um:.1f} um/s")
print(f"Closed cylinder vs column, largest error (mostly from grid) {box_error*100:.1f} %")
print(f"Speed ratio for tenfold dT in closed cylinder {speed_ratio:.3f}")
print(f"Dopant diffusion layer D/V {layer*1e3:.2f} mm")
print(f"Axis velocity at that height {w_layer*um:.1f} um/s")
print(f"That speed / growth rate {abs(w_layer)/V:.1f}")
print(f"Peak radial velocity in grid row nearest 1 mm above crystal {u_peak*um:.1f} um/s "
      "(plus = outward)")
print(f"Solutal Peclet number |w_axis| R/D {abs(w_axis)*R/D:.0f}")
print(f"Reynolds number |w_axis| R/nu {abs(w_axis)*R/nu:.1f}")
print(f"Neglected: density change over height {beta*G*L*100:.2f} %")
print(f"Change of axial gradient, middle to end {4*dT/R**2*L/2/G*100:.0f} %")
print(f"Neglected: growth rate / axis speed {V/abs(w_axis)*100:.1f} %")
print(f"Dopant input: fraction {dopant_fraction:.0e}, segregation "
      f"{segregation:.2f}, density coeff. {solutal_coefficient:.1f}")
print(f"Dopant/thermal density step in layer (effect on flow can be far larger) "
      f"{solutal/(beta*G*layer)*100:.2f} %")
print(f"Tilt giving horizontal gradient dT/R: "
      f"{np.degrees(np.arcsin(dT/R/G)):.2f} degrees")
print(f"Surface-tension slope input {surface_slope*1e3:.2f} mN/(m K)")
print(f"Viscous free-surface scale, if no lid (inertia makes speed far lower) "
      f"{surface_slope*dT/(density*nu)*1e3:.1f} mm/s")
print("all good")
```

It prints:

```
Radius 10 mm, melt height 40 mm
Axial gradient G 10 K/cm, conductive radial dT 0.10 K
Axial curvature giving this dT: -0.40 K/cm2
Expansion coefficient 1.0e-04 1/K
Viscosity 1.30e-07 m2/s, thermal diffusivity 2.00e-05 m2/s
Density 5500 kg/m3, dopant diffusivity 1.0e-08 m2/s
Growth rate 10 mm/h = 2.78 um/s
Prandtl number 0.0065, stratification number S 3772
Velocity unit W 75.44 mm/s
Unbalanced force, layered density (relative) 2.3e-12
Same with radial part 0.4573; 20x stratified 0.4573
Initial axis acceleration -49.0 um/s2
Evolution/formula at start, S and 10S: 0.9986, 0.9986
Steady axis velocity -89.0 um/s (minus = down)
Strong-stratification core law -80.0 um/s
Peak upward velocity 90.4 um/s at r/R = 0.884
Radial temperature difference left by flow 32.0 mK
Column evolution vs formula, largest error 0.28 %
Slowest decay time, heated above 5.8 s
Growth time of axisymmetric disturbance, heated below 4.06 s
Axis velocity at G = 0: -1572 um/s
Axis velocity at G = 1 K/cm: -769.3 um/s
Axis velocity at G = 10 K/cm: -89.0 um/s
Axis velocity at G = 30 K/cm: -26.0 um/s
Axis velocity at G = 100 K/cm: -8.0 um/s
Closed cylinder, mid-height axis -88.8 um/s
Closed cylinder vs column, largest error (mostly from grid) 3.9 %
Speed ratio for tenfold dT in closed cylinder 9.995
Dopant diffusion layer D/V 3.60 mm
Axis velocity at that height -61.4 um/s
That speed / growth rate 22.1
Peak radial velocity in grid row nearest 1 mm above crystal 47.6 um/s (plus = outward)
Solutal Peclet number |w_axis| R/D 89
Reynolds number |w_axis| R/nu 6.8
Neglected: density change over height 0.40 %
Change of axial gradient, middle to end 8 %
Neglected: growth rate / axis speed 3.1 %
Dopant input: fraction 1e-06, segregation 0.09, density coeff. 0.2
Dopant/thermal density step in layer (effect on flow can be far larger) 0.56 %
Tilt giving horizontal gradient dT/R: 0.57 degrees
Surface-tension slope input 0.10 mN/(m K)
Viscous free-surface scale, if no lid (inertia makes speed far lower) 14.0 mm/s
all good
```
